# Escape barrier and critical radius for channelling in a bent crystal: verification in Python

```python
# Result under test: a particle channelled in a harmonic planar well
#   U(x) = U0 (x/xc)^2, |x| <= xc, bent to radius R, sees the escape barrier
#   U0 (1 - Rc/R)^2 for R >= Rc and zero for R <= Rc, Rc = p v xc / (2 U0).
# x: distance from mid-channel, positive away from the centre of curvature
# U0: depth of the straight well; xc: half width; p, v: momentum and speed
# Lengths are in nm and energies in eV unless a name says otherwise.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp


def escape_barrier(u):
    """Largest climb met when moving along the array from first to last."""
    return float(np.max(u - np.minimum.accumulate(u)))


# ---- expansion of the exact Hamiltonian in the curvature 1/R
xs, ps, ms, curv = sp.symbols("x p m curvature", positive=True)
h_exact = sp.sqrt(ms**2 + ps**2 / (1 + curv * xs)**2)      # c = 1, L = p R
e_sym = sp.sqrt(ms**2 + ps**2)
first_order = sp.diff(h_exact, curv).subs(curv, 0)
speed_sym = sp.diff(e_sym, ps)
assert sp.simplify(first_order + ps * speed_sym * xs) == 0
second_order = sp.diff(h_exact, curv, 2).subs(curv, 0) / 2
second_fn = sp.lambdify((xs, ps, ms), second_order)

# ---- barrier by search on a grid, well of unit depth and unit half width
grid = np.linspace(-1, 1, 20001)
wide = np.linspace(-1.2, 1.2, 24001)
for ratio in (0.0, 0.1, 0.35, 0.7, 0.95, 1.0, 1.2, 2.0):   # ratio = Rc/R
    bent = grid**2 - 2 * ratio * grid
    roofed = np.minimum(wide**2, 1) - 2 * ratio * wide
    expected = (1 - ratio)**2 if ratio < 1 else 0.0
    assert abs(escape_barrier(bent) - expected) < 1e-7
    assert abs(escape_barrier(roofed) - expected) < 1e-7
    if ratio < 1:
        assert abs(escape_barrier(bent[::-1]) - (1 + ratio)**2) < 1e-7


# ---- relativistic orbits in fixed Cartesian axes, no centrifugal term
def lab_flight(ratio, x_start, angle):
    """Side of escape (+1 outer, -1 inner, 0 none) and half period found."""
    radius, p = 1e5, np.sqrt(8.0)                          # m = c = xc = 1
    energy = np.sqrt(1 + p * p)
    depth = p * p / energy / (2 * ratio * radius)
    period = 2 * np.pi * np.sqrt(energy / (2 * depth))

    def rhs(t, s):
        r = np.hypot(s[0], s[1])
        force = -2 * depth * (r - radius)
        e = np.sqrt(1 + s[2]**2 + s[3]**2)
        return [s[2] / e, s[3] / e, force * s[0] / r, force * s[1] / r]

    def outer(t, s):
        return np.hypot(s[0], s[1]) - radius - 1

    def inner(t, s):
        return np.hypot(s[0], s[1]) - radius + 1

    def middle(t, s):
        return np.hypot(s[0], s[1]) - radius - ratio

    outer.terminal = inner.terminal = True
    middle.direction = -1
    start = [radius + x_start, 0, p * np.sin(angle), p * np.cos(angle)]
    sol = solve_ivp(rhs, (0, period), start, method="DOP853", rtol=1e-12,
                    atol=1e-9, max_step=period / 200,
                    events=(outer, inner, middle))
    side = int(sol.t_events[0].size > 0) - int(sol.t_events[1].size > 0)
    crossings = sol.t_events[2]
    crossings = crossings[crossings > 0.1 * period]
    half = crossings[0] / period if crossings.size else np.nan
    return side, half


orbit_rows = []
for ratio in (0.2, 0.5, 0.8):
    straight_angle = 1 / np.sqrt(ratio * 1e5)
    low, high = 0.0, 1.5 * straight_angle
    for _ in range(16):
        mid = (low + high) / 2
        if lab_flight(ratio, ratio, mid)[0] == 0:
            low = mid
        else:
            high = mid
    threshold = (low + high) / 2
    barrier = (threshold / straight_angle)**2
    # finite xc/R and the step length limit the agreement to about 1e-3
    assert abs(barrier / (1 - ratio)**2 - 1) < 3e-3
    assert lab_flight(ratio, ratio, -1.01 * threshold)[0] == 1
    assert abs(lab_flight(ratio, ratio, 0.5 * threshold)[1] - 0.5) < 2e-3
    orbit_rows.append((ratio, barrier, (1 - ratio)**2))
for x_start in (-0.9, 0.0, 0.9):
    assert lab_flight(1.05, x_start, 0.0)[0] == 1          # R < Rc: all lost
assert lab_flight(0.95, 0.92, 0.0)[0] == 0                 # R > Rc: trapped

# ---- worked example: 400 GeV/c protons, silicon (110) planes
lattice = const.physical_constants["lattice parameter of silicon"][0] * 1e9
spacing = lattice / (2 * np.sqrt(2))
xc = spacing / 2
U0 = 22.0                    # rough typical depth
R_m = 5.0
length_mm = 2.0
u_th = 0.0075                # rough thermal amplitude at room temperature
pc = 400e9
mp = const.m_p * const.c**2 / const.e
me = const.m_e * const.c**2 / const.e
E = np.hypot(pc, mp)
pv = pc**2 / E
R = R_m * 1e9
Rc = pv * xc / (2 * U0)
rho = Rc / R
x = np.linspace(-xc, xc, 20001)
tilted = U0 * (x / xc)**2 - pv * x / R
barrier_grid = escape_barrier(tilted)
assert abs(barrier_grid - U0 * (1 - rho)**2) < 1e-5
x_min = x[np.argmin(tilted)]
assert abs(x_min - xc * rho) < 2 * (x[1] - x[0])
angle_straight = np.sqrt(2 * U0 / pv)
wavelength_um = 2 * np.pi * xc * np.sqrt(pv / (2 * U0)) * 1e-3

# ---- Moliere planar potential with thermal averaging, as a Fourier sum
alpha = np.array([0.1, 0.55, 0.35])
beta = np.array([6.0, 1.2, 0.3])
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants["Bohr radius"][0] * 1e9
density = 8 / lattice**3


def planar(pos, z1, screen, terms):
    total = np.zeros_like(pos)
    for n in range(1, terms + 1):
        g = 2 * np.pi * n / spacing
        form = np.sum(alpha / ((beta / screen)**2 + g * g))
        total += (8 * np.pi * density * z1 * 14 * coulomb * form
                  * np.exp(-(g * u_th)**2 / 2) * np.cos(g * (pos + xc)))
    return total


def depth_direct(z1, screen):
    """Same depth from a sum over planes averaged over displacements."""
    shift = np.linspace(-8 * u_th, 8 * u_th, 16001)
    weight = np.exp(-shift**2 / (2 * u_th**2))
    weight /= weight.sum()
    values = []
    for place in (0.0, xc):
        v = np.zeros_like(shift)
        for k in range(-8, 10):
            dist = np.abs(place - k * spacing - shift)
            for a_i, b_i in zip(alpha, beta):
                v += a_i / b_i * np.exp(-b_i * dist / screen)
        values.append(np.sum(weight * v))
    scale = 2 * np.pi * density * spacing * z1 * 14 * coulomb * screen
    return scale * (values[0] - values[1])


def depth_fourier(z1, screen, terms):
    v = planar(np.array([-xc, 0.0]), z1, screen, terms)
    return v[0] - v[1]


screen_p = 0.8853 * bohr / 14**(1 / 3)
screen_b = 0.8853 * bohr / (np.sqrt(5) + np.sqrt(14))**(2 / 3)
depth_p = depth_fourier(1, screen_p, 40)
depth_b = depth_fourier(5, screen_b, 40)
shift_p = abs(depth_p - depth_fourier(1, screen_p, 20))
shift_b = abs(depth_b - depth_fourier(5, screen_b, 20))
assert abs(depth_p / depth_direct(1, screen_p) - 1) < 1e-4
assert abs(depth_b / depth_direct(5, screen_b) - 1) < 1e-4
assert shift_p < 1e-2 and shift_b < 1e-1
v_mol = planar(x, 1, screen_p, 40)
slope_mol = np.max(np.gradient(v_mol, x))
Rc_mol = pv / slope_mol
assert escape_barrier(v_mol - pv * x / (0.99 * Rc_mol)) < 1e-9
assert escape_barrier(v_mol - pv * x / (1.01 * Rc_mol)) > 1e-4
barrier_mol = escape_barrier(v_mol - pv * x / R)

# ---- layer of close nuclear collisions beside the planes
layer = 2.5 * u_th
x_safe = xc - layer
xg = np.linspace(-x_safe, x_safe, 20001)
barrier_safe = escape_barrier(U0 * (xg / xc)**2 - pv * xg / R)
assert abs(barrier_safe - U0 * (x_safe / xc - rho)**2) < 1e-5
straight_safe = U0 * (x_safe / xc)**2

# ---- recoil electrons: transverse kick against energy transfer
beta_cm = pc / (E + me)
gamma_cm = (E + me) / np.sqrt(mp**2 + me**2 + 2 * E * me)
k_cm = gamma_cm * beta_cm * me
e_cm = np.hypot(k_cm, me)


def recoil(theta):
    return gamma_cm * (e_cm - beta_cm * k_cm * np.cos(theta)) - me


T_max = recoil(np.pi)
for theta in (0.3, 1.0, 2.0):
    kick_ratio = (k_cm * np.sin(theta))**2 / (2 * me * recoil(theta))
    assert abs(kick_ratio - (1 - recoil(theta) / T_max)) < 1e-5
stopping = 0.5e6             # eV per mm, rough
heating = me / (2 * E) * stopping

# ---- remaining neglected effects
hbar_c = const.hbar * const.c / const.e * 1e9
level_gap = hbar_c * np.sqrt(2 * U0 / E) / xc
second_term = second_fn(xc, pc, mp) / R**2
thickness_mm = 0.5
strain = thickness_mm * 1e-3 / (2 * R_m)

# ---- boron implantation into a bowed wafer
T_b = 1e6
m_b = 11 * const.physical_constants[
    "atomic mass constant energy equivalent in MeV"][0] * 1e6
pv_b = T_b * (T_b + 2 * m_b) / (T_b + m_b)
Rc_b_um = pv_b * xc / (2 * depth_b) * 1e-3
wafer_mm, bow_mm = 150.0, 0.1
R_wafer = wafer_mm**2 / (2 * bow_mm) * 1e-3
rho_b = Rc_b_um * 1e-6 / R_wafer
tilt_mrad = wafer_mm / R_wafer
angle_b_mrad = np.sqrt(2 * depth_b / pv_b) * 1e3

print("Orbit test: Rc/R, barrier/U0 from orbits, from formula")
for row in orbit_rows:
    print(f"  {row[0]:.1f}  {row[1]:.4f}  {row[2]:.4f}")
print(f"Proton momentum: {pc/1e9:.0f} GeV/c; pv: {pv/1e9:.3f} GeV")
print(f"Si lattice parameter: {lattice:.4f} nm")
print(f"(110) plane spacing: {spacing:.4f} nm; half width xc: {xc:.4f} nm")
print(f"Well depth U0 (rough input): {U0:.1f} eV")
print(f"Edge slope 2U0/xc: {2*U0/xc:.1f} eV/nm")
print(f"Critical radius Rc: {Rc*1e-9:.3f} m")
print(f"Bending radius R: {R_m:.1f} m; Rc/R: {rho:.4f}")
print(f"Shift of minimum x0: {x_min:.4f} nm")
print(f"Barrier factor (1-Rc/R)^2: {(1-rho)**2:.4f}")
print(f"Outer barrier, grid search: {barrier_grid:.2f} eV")
print(f"Inner barrier, grid search: {escape_barrier(tilted[::-1]):.2f} eV")
print(f"Critical angle, straight: {angle_straight*1e6:.2f} urad")
print(f"Critical angle, bent: {angle_straight*(1-rho)*1e6:.2f} urad")
print(f"Oscillation wavelength: {wavelength_um:.1f} um")
print(f"Crystal length: {length_mm:.1f} mm")
print(f"Deflection angle: {length_mm/R_m:.2f} mrad")
print("Table: R/Rc, R in m, barrier in eV from grid search")
for multiple in (0.8, 1.0, 1.25, 2.0, 5.0, 10.0):
    b = escape_barrier(U0 * (x / xc)**2 - pv * x / (multiple * Rc))
    print(f"  {multiple:5.2f}  {multiple*Rc*1e-9:.3f}  {b:.2f}")
print(f"Thermal amplitude (rough input): {u_th:.4f} nm")
print(f"Moliere depth: {depth_p:.2f} eV; 20 to 40 terms: {shift_p:.1e} eV")
print(f"Moliere largest slope: {slope_mol:.1f} eV/nm")
print(f"Moliere critical radius: {Rc_mol*1e-9:.3f} m")
print(f"Moliere barrier at R: {barrier_mol:.2f} eV")
print(f"Moliere barrier factor at R: {barrier_mol/depth_p:.4f}")
print(f"Excluded layer at each plane: {layer:.4f} nm")
print(f"Barrier with layer, straight: {straight_safe:.2f} eV")
print(f"Barrier with layer, bent: {barrier_safe:.2f} eV")
print(f"Ratio bent/straight with layer: {barrier_safe/straight_safe:.4f}")
print(f"Stopping power (rough input): {stopping/1e6:.1f} MeV/mm")
print(f"Electron heating: {heating:.3f} eV/mm")
print(f"Electron heating over crystal: {heating*length_mm:.2f} eV")
print(f"Quantum level spacing: {level_gap:.4f} eV")
print(f"Levels below bent barrier: about {barrier_grid/level_gap:.0f}")
print(f"Second-order curvature term at xc: {second_term:.1e} eV")
print(f"Surface strain, {thickness_mm:.1f} mm thick plate: {strain:.1e}")
print(f"Boron energy: {T_b/1e6:.1f} MeV; pv: {pv_b/1e6:.4f} MeV")
print(f"Boron depth: {depth_b:.1f} eV; 20 to 40 terms: {shift_b:.1e} eV")
print(f"Boron critical radius: {Rc_b_um:.2f} um")
print(f"Wafer radius: {wafer_mm:.0f} mm; bow (rough): {bow_mm:.1f} mm")
print(f"Wafer bending radius: {R_wafer:.1f} m")
print(f"Upper estimate of barrier loss: {2*rho_b-rho_b**2:.1e}")
print(f"Edge tilt: {tilt_mrad:.2f} mrad")
print(f"Boron critical angle: {angle_b_mrad:.2f} mrad")
print("checks complete")
```

It prints:

```
Orbit test: Rc/R, barrier/U0 from orbits, from formula
  0.2  0.6401  0.6400
  0.5  0.2501  0.2500
  0.8  0.0400  0.0400
Proton momentum: 400 GeV/c; pv: 399.999 GeV
Si lattice parameter: 0.5431 nm
(110) plane spacing: 0.1920 nm; half width xc: 0.0960 nm
Well depth U0 (rough input): 22.0 eV
Edge slope 2U0/xc: 458.3 eV/nm
Critical radius Rc: 0.873 m
Bending radius R: 5.0 m; Rc/R: 0.1746
Shift of minimum x0: 0.0168 nm
Barrier factor (1-Rc/R)^2: 0.6814
Outer barrier, grid search: 14.99 eV
Inner barrier, grid search: 30.35 eV
Critical angle, straight: 10.49 urad
Critical angle, bent: 8.66 urad
Oscillation wavelength: 57.5 um
Crystal length: 2.0 mm
Deflection angle: 0.40 mrad
Table: R/Rc, R in m, barrier in eV from grid search
   0.80  0.698  0.00
   1.00  0.873  0.00
   1.25  1.091  0.88
   2.00  1.746  5.50
   5.00  4.364  14.08
  10.00  8.728  17.82
Thermal amplitude (rough input): 0.0075 nm
Moliere depth: 22.71 eV; 20 to 40 terms: 1.9e-07 eV
Moliere largest slope: 587.9 eV/nm
Moliere critical radius: 0.680 m
Moliere barrier at R: 15.99 eV
Moliere barrier factor at R: 0.7039
Excluded layer at each plane: 0.0187 nm
Barrier with layer, straight: 14.25 eV
Barrier with layer, bent: 8.74 eV
Ratio bent/straight with layer: 0.6132
Stopping power (rough input): 0.5 MeV/mm
Electron heating: 0.319 eV/mm
Electron heating over crystal: 0.64 eV
Quantum level spacing: 0.0216 eV
Levels below bent barrier: about 695
Second-order curvature term at xc: 1.5e-10 eV
Surface strain, 0.5 mm thick plate: 5.0e-05
Boron energy: 1.0 MeV; pv: 1.9999 MeV
Boron depth: 91.2 eV; 20 to 40 terms: 9.4e-07 eV
Boron critical radius: 1.05 um
Wafer radius: 150 mm; bow (rough): 0.1 mm
Wafer bending radius: 112.5 m
Upper estimate of barrier loss: 1.9e-08
Edge tilt: 1.33 mrad
Boron critical angle: 9.55 mrad
checks complete
```
